**Carbon vacancies and nitrogen compensation in 4H-SiC**

For net shallow-donor density M = N_D − N_A, vacancies that each bind two electrons in deep levels compensate the material almost completely from the threshold density N_V = M/2 upward. Here N_D and N_A are the nitrogen and shallow-acceptor densities, and n is the free-electron density. The program asserts that a direct free-energy minimization agrees with the derived equation for n at the threshold. It also asserts that a neutrality solver with Fermi–Dirac quadrature agrees with that equation, its upper bound, the vacancy density for a chosen n, and the behaviour on both sides of the threshold. For M = 8e15 cm^-3 at 300 K, the output gives a threshold of 4e15 cm^-3 and a residual n of 5.4e11 cm^-3 there. A 5% shortfall of vacancies leaves 4e14 cm^-3 if all nitrogen is ionized. These densities hold for uniformly spread charge. Random placement of the charged defects, which the program leaves out, would raise the mean n at the threshold by roughly a factor of ten. Further assertions show that the rule fails for a shallow second level, and that total net nitrogen, not the initial free-electron density, sets the requirement. The level depths, masses and mobility are rough typical values.

## Program and output

```python
"""Carbon vacancies that compensate nitrogen in 4H-SiC.

Result under test: with M = N_D - N_A (net shallow donors) and vacancies that
bind two electrons at depths e1, e2 below the conduction band edge, the
threshold vacancy density is M/2. At that density the free density n obeys
  n^3 + n2 n^2 + n1 n2 n = M (n1 n2 + n2 n / 2),
  n < (M n1 n2)^(1/3) + (M n2 / 2)^(1/2),
  n1 = (Nc/2) exp(-e1/kT),  n2 = 2 Nc exp(-e2/kT).
Densities are in cm^-3, energies in eV, temperatures in K.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize

K_EV = const.k / const.e
VALLEY_MASSES = (0.33, 0.58, 0.31)   # rough principal masses, units of m_e
VALLEYS = 3
HOLE_MASS = 1.0                      # rough density-of-states mass
GAP = 3.26                           # rough gap
DEPTHS = (0.50, 0.70)                # rough: first and second electron
VAC_DONOR_DEPTH = 1.5                # rough depth of both vacancy donor levels
N_DEPTHS = (0.06, 0.12)              # rough: nitrogen on the two site types
MOBILITY = 800.0                     # rough, cm^2/Vs
N_D, N_A, T_ROOM, T_HOT = 1.0e16, 2.0e15, 300.0, 500.0
M = N_D - N_A


def band_density(T, masses, valleys):
    """Effective density of states of a parabolic band."""
    mass = np.prod(masses) ** (1 / 3) * const.m_e
    return 2e-6 * valleys * (2 * np.pi * mass * const.k * T / const.h**2) ** 1.5


def fermi_density(eta, prefactor):
    """Carrier density by quadrature; eta = (band edge - Fermi level)/kT."""
    step = 0.05
    t = np.arange(0.0, 8.0, step)
    integral = step * np.sum(2 * t**2 / (1 + np.exp(t**2 + eta)))
    return prefactor * 2 / np.sqrt(np.pi) * integral


def vacancy_electrons(depth, kT, levels, donor_states):
    """Mean number of extra electrons, summed over individual states."""
    states = []
    for up, down in itertools.product((0, 1), repeat=2):
        count = up + down
        states.append((count, sum(levels[:count])))
    if donor_states:
        states += [(-1, -VAC_DONOR_DEPTH)] * 2 + [(-2, -2 * VAC_DONOR_DEPTH)]
    weights = [np.exp((bind - count * depth) / kT) for count, bind in states]
    return sum(w * s[0] for w, s in zip(weights, states)) / sum(weights)


def solve(N_V, T=T_ROOM, levels=DEPTHS, full=False, split=0.0, nitrogen=N_D):
    """Solve neutrality; return free density and Fermi depth below the band.

    full adds neutral nitrogen, vacancy donor states and holes.
    split makes half the vacancies deeper and half shallower by that energy.
    """
    kT = K_EV * T
    Nc = band_density(T, VALLEY_MASSES, VALLEYS)
    Nv = band_density(T, (HOLE_MASS,) * 3, 1)

    def excess_negative(depth):
        held = np.mean([vacancy_electrons(depth, kT,
                        (levels[0] + s, levels[1] + s), full)
                        for s in (-split, split)])
        total = fermi_density(depth / kT, Nc) + N_V * held - (nitrogen - N_A)
        if full:
            for e_d in N_DEPTHS:
                total += nitrogen / 2 / (1 + 0.5 * np.exp((depth - e_d) / kT))
            total -= fermi_density((GAP - depth) / kT, Nv)
        return total

    depth = brentq(excess_negative, 0.0, 3.1, xtol=1e-14, rtol=1e-14)
    return fermi_density(depth / kT, Nc), depth


def level_densities(T, levels=DEPTHS):
    Nc = band_density(T, VALLEY_MASSES, VALLEYS)
    return (Nc / 2 * np.exp(-levels[0] / (K_EV * T)),
            2 * Nc * np.exp(-levels[1] / (K_EV * T)))


def threshold_n(net, n1, n2):
    """Positive root of the cubic for vacancy density = net/2."""
    scaled = [1, n2 / net, n1 * n2 / net**2 - n2 / (2 * net), -n1 * n2 / net**2]
    return net * max(np.roots(scaled).real)


def needed_vacancies(n, net, n1, n2):
    return (net - n) * (n**2 + n2 * n + n1 * n2) / (n * (2 * n + n2))


# Effective density of states against a direct sum over k in one valley.
Nc = band_density(T_ROOM, VALLEY_MASSES, VALLEYS)
k_sum = 2 * VALLEYS / (2 * np.pi) ** 3
for m_rel in VALLEY_MASSES:
    k_axis = np.linspace(-6e9, 6e9, 4001)
    energy = (const.hbar * k_axis) ** 2 / (2 * m_rel * const.m_e)
    k_sum *= np.sum(np.exp(-energy / (const.k * T_ROOM))) * (k_axis[1] - k_axis[0])
assert abs(k_sum * 1e-6 / Nc - 1) < 1e-6

# Free-energy minimum of a small model (kT = 1, Nc = 1), no Fermi level used.
toy_e1, toy_e2, toy_net = 1.0, 2.0, 0.8
toy_n1, toy_n2 = 0.5 * np.exp(-toy_e1), 2 * np.exp(-toy_e2)


def toy_minimum(vacancies):
    def free_energy(x):
        single, double = x
        neutral = vacancies - single - double
        free = toy_net - single - 2 * double
        if min(single, double, neutral, free) <= 0:
            return 1e3
        return (free * (np.log(free) - 1) - toy_e1 * single
                - (toy_e1 + toy_e2) * double + neutral * np.log(neutral)
                + single * np.log(single / 2) + double * np.log(double))
    best = minimize(free_energy, [0.3 * vacancies, 0.3 * vacancies],
                    method="Nelder-Mead",
                    options=dict(xatol=1e-10, fatol=1e-15, maxiter=4000))
    return toy_net - best.x[0] - 2 * best.x[1]


# A minimum located by function values is good to about sqrt(machine epsilon).
assert abs(toy_minimum(toy_net / 2) - threshold_n(toy_net, toy_n1, toy_n2)) < 1e-6
toy_free = toy_minimum(0.6)
assert abs(needed_vacancies(toy_free, toy_net, toy_n1, toy_n2) - 0.6) < 1e-5

# Cubic and upper bound for many level pairs, with both signs of e1 - e2.
# The tolerance covers the Boltzmann approximation at the largest n.
for T, e1, e2 in itertools.product((300.0, 500.0), (0.4, 0.6, 0.8),
                                   (0.3, 0.5, 0.7, 0.9)):
    a, b = level_densities(T, (e1, e2))
    n_num = solve(M / 2, T, (e1, e2))[0]
    assert abs(n_num / threshold_n(M, a, b) - 1) < 2e-4
    assert n_num < (M * a * b) ** (1 / 3) + (M * b / 2) ** 0.5

# Example at the threshold.
n1, n2 = level_densities(T_ROOM)
half = M / 2
n_start = solve(0.0, full=True)[0]
n_half, depth_half = solve(half)
cubic_n = threshold_n(M, n1, n2)
bound = (M * n1 * n2) ** (1 / 3) + (M * n2 / 2) ** 0.5
assert abs(n_half / cubic_n - 1) < 1e-6
assert n_half < 1e-3 * M
weights = np.array([1.0, n_half / n1, n_half**2 / (n1 * n2)])
fractions = weights / weights.sum()
assert abs(half * (2 * fractions[0] + fractions[1]) / n_half - 1) < 1e-5

# Vacancy density for a chosen resistivity.
rho_target = 1e6
n_target = 1 / (const.e * MOBILITY * rho_target)
N_V_target = needed_vacancies(n_target, M, n1, n2)
assert abs(solve(N_V_target)[0] / n_target - 1) < 1e-5

# Shortfall and surplus of five per cent, and twice the threshold.
n_short = solve(0.95 * half)[0]
n_over = solve(1.05 * half)[0]
assert abs(n_short / (M - 2 * 0.95 * half) - 1) < 1e-5
assert solve(0.95 * half, T_HOT)[0] > M - 2 * 0.95 * half
surplus = 2 * 1.05 * half - M
linear = n2 * (M - 1.05 * half)
n_quadratic = (linear + np.sqrt(linear**2 + 4 * surplus * M * n1 * n2)) / (2 * surplus)
assert abs(n_over / n_quadratic - 1) < 1e-4   # formula drops n against surplus
n_double, depth_double = solve(M)
assert abs(depth_double - sum(DEPTHS) / 2) < 1e-5

# A shallow second level: one electron per vacancy, so the rule must fail.
shallow = (0.50, 0.10)
n_fail = solve(half, levels=shallow)[0]
n_fail_double = solve(M, levels=shallow)[0]
assert 0.45 < n_fail / M < 0.51
assert n_fail_double < 0.01 * M

# Heavy doping: total net nitrogen counts, not the initial free density.
heavy = 1e18
n_heavy = solve(0.0, full=True, nitrogen=heavy)[0]
n_wrong = solve(n_heavy / 2, full=True, nitrogen=heavy)[0]
n_right = solve((heavy - N_A) / 2, full=True, nitrogen=heavy)[0]
assert n_heavy < 0.7 * heavy and n_wrong > 0.05 * heavy
assert n_right < 1e-4 * heavy

# Sizes of neglected effects.
n_full = solve(half, full=True)[0]
assert n_full < n_half
n_split = solve(half, split=0.03)[0]
n_shallower = solve(half, levels=tuple(e - 0.05 for e in DEPTHS))[0]
n_hot = solve(half, T_HOT, full=True)[0]
n_hot_double = solve(M, T_HOT, full=True)[0]
depth_start = solve(0.0, full=True)[1]
degeneracy = Nc * np.exp(-depth_start / (K_EV * T_ROOM)) / n_start - 1


def resistivity(n):
    return 1 / (const.e * MOBILITY * n)


def show(label, value, unit, form=".3e"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Temperature", T_ROOM, "K", ".0f")
show("kT", K_EV * T_ROOM, "eV", ".5f")
show("Nitrogen density N_D", N_D, "cm^-3")
show("Shallow acceptor density N_A", N_A, "cm^-3")
show("Net donor density M", M, "cm^-3")
show("Depth e1, first electron", DEPTHS[0], "eV", ".2f")
show("Depth e2, second electron", DEPTHS[1], "eV", ".2f")
print("Valley masses (m_e):", *VALLEY_MASSES, "; valleys:", VALLEYS)
print("Nitrogen depths (eV):", *N_DEPTHS)
show("Mobility", MOBILITY, "cm^2/Vs", ".0f")
show("Nc", Nc, "cm^-3")
show("n1", n1, "cm^-3")
show("n2", n2, "cm^-3")
show("Free electrons, no vacancies", n_start, "cm^-3")
show("Resistivity, no vacancies", resistivity(n_start), "ohm cm", ".2f")
show("Threshold vacancy density M/2", half, "cm^-3")
show("n at M/2, neutrality solver", n_half, "cm^-3")
show("n at M/2, cubic", cubic_n, "cm^-3")
show("Cube-root term of bound", (M * n1 * n2) ** (1 / 3), "cm^-3")
show("Square-root term of bound", (M * n2 / 2) ** 0.5, "cm^-3")
show("Upper bound on n at M/2", bound, "cm^-3")
show("n/M at M/2", n_half / M, "")
show("Fermi depth at M/2", depth_half, "eV", ".3f")
show("Resistivity at M/2", resistivity(n_half), "ohm cm")
show("Neutral vacancy fraction at M/2", fractions[0], "")
show("Singly charged fraction at M/2", fractions[1], "")
show("Doubly charged fraction at M/2", fractions[2], "", ".6f")
show("Target resistivity", rho_target, "ohm cm", ".1e")
show("n for target", n_target, "cm^-3")
show("Vacancies for target", N_V_target, "cm^-3", ".4e")
show("Vacancies for target over M/2", N_V_target / half, "", ".4f")
show("n with 5% too few vacancies", n_short, "cm^-3")
show("n with 5% too many vacancies", n_over, "cm^-3")
show("n with N_V = M", n_double, "cm^-3")
show("Fermi depth with N_V = M", depth_double, "eV", ".3f")
show("Shallow-level test, e2", shallow[1], "eV", ".2f")
show("  n/M at N_V = M/2", n_fail / M, "", ".3f")
show("  n/M at N_V = M", n_fail_double / M, "")
show("Heavy-doping test, N_D", heavy, "cm^-3")
show("  free electrons n0, no vacancies", n_heavy, "cm^-3")
show("  n with N_V = n0/2", n_wrong, "cm^-3")
show("  n with N_V = M/2", n_right, "cm^-3")
print("Neglected effects on n at N_V = M/2, example:")
show("  n with neutral N, holes, V donor states", n_full, "cm^-3")
show("  ratio to simple model", n_full / n_half, "", ".4f")
show("  ratio, sites split by +/-0.03 eV", n_split / n_half, "", ".3f")
show("  ratio, both levels 0.05 eV shallower", n_shallower / n_half, "", ".3f")
show("  hot temperature", T_HOT, "K", ".0f")
show("  n hot, N_V = M/2", n_hot, "cm^-3")
show("  n/M hot, N_V = M/2", n_hot / M, "", ".4f")
show("  n hot, N_V = M", n_hot_double, "cm^-3")
show("  Boltzmann error before compensation", degeneracy, "", ".2e")
print("every check passed")
```

Output:

```
Temperature: 300 K
kT: 0.02585 eV
Nitrogen density N_D: 1.000e+16 cm^-3
Shallow acceptor density N_A: 2.000e+15 cm^-3
Net donor density M: 8.000e+15 cm^-3
Depth e1, first electron: 0.50 eV
Depth e2, second electron: 0.70 eV
Valley masses (m_e): 0.33 0.58 0.31 ; valleys: 3
Nitrogen depths (eV): 0.06 0.12
Mobility: 800 cm^2/Vs
Nc: 1.834e+19 cm^-3
n1: 3.653e+10 cm^-3
n2: 6.381e+07 cm^-3
Free electrons, no vacancies: 7.564e+15 cm^-3
Resistivity, no vacancies: 1.03 ohm cm
Threshold vacancy density M/2: 4.000e+15 cm^-3
n at M/2, neutrality solver: 5.384e+11 cm^-3
n at M/2, cubic: 5.384e+11 cm^-3
Cube-root term of bound: 2.652e+11 cm^-3
Square-root term of bound: 5.052e+11 cm^-3
Upper bound on n at M/2: 7.704e+11 cm^-3
n/M at M/2: 6.730e-05
Fermi depth at M/2: 0.448 eV
Resistivity at M/2: 1.449e+04 ohm cm
Neutral vacancy fraction at M/2: 8.042e-06
Singly charged fraction at M/2: 1.185e-04
Doubly charged fraction at M/2: 0.999873
Target resistivity: 1.0e+06 ohm cm
n for target: 7.802e+09 cm^-3
Vacancies for target: 4.1689e+15 cm^-3
Vacancies for target over M/2: 1.0422
n with 5% too few vacancies: 4.000e+14 cm^-3
n with 5% too many vacancies: 7.138e+09 cm^-3
n with N_V = M: 1.527e+09 cm^-3
Fermi depth with N_V = M: 0.600 eV
Shallow-level test, e2: 0.10 eV
  n/M at N_V = M/2: 0.497
  n/M at N_V = M: 2.124e-03
Heavy-doping test, N_D: 1.000e+18 cm^-3
  free electrons n0, no vacancies: 4.231e+17 cm^-3
  n with N_V = n0/2: 1.680e+17 cm^-3
  n with N_V = M/2: 2.137e+12 cm^-3
Neglected effects on n at N_V = M/2, example:
  n with neutral N, holes, V donor states: 5.233e+11 cm^-3
  ratio to simple model: 0.9720
  ratio, sites split by +/-0.03 eV: 1.407
  ratio, both levels 0.05 eV shallower: 2.846
  hot temperature: 500 K
  n hot, N_V = M/2: 2.529e+14 cm^-3
  n/M hot, N_V = M/2: 0.0316
  n hot, N_V = M: 3.518e+13 cm^-3
  Boltzmann error before compensation: 1.46e-04
every check passed
```
